# Critical thickness of a film on a thin, freely sliding substrate: test program

```python
# Result under test: a film (thickness h) on a freely sliding, flat substrate
# (thickness s) of equal stiffness has critical thickness h_c given by
#     1/h_c = 1/h_b - 1/s ,
# h_b being the critical thickness on a bulk substrate, if the line energy of
# the first misfit dislocation equals its value at the bulk threshold.
# For s <= h_b there is no finite critical thickness.
# Symbols: f misfit, mu shear modulus, nu Poisson ratio, M biaxial modulus,
# b Burgers length, b_x its in-plane edge part, h_eff = h*s/(h+s).
# Lengths are in nm and energies in eV unless a name says otherwise.
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.constants import e as charge, k as boltzmann

f, mu, nu = 0.008, 400.0, 0.28
b, beta = 0.384, np.pi / 3
b_x = b / 2
s0 = 20.0
M = 2 * mu * (1 + nu) / (1 - nu)
K = mu * b**2 * (1 - nu * np.cos(beta)**2) / (4 * np.pi * (1 - nu))


def h_eff(h, s):
    return h * s / (h + s)


def rule(h_bulk, s, ratio=1.0):
    return 1 / (1 / h_bulk - ratio / s)


def bulk_threshold(misfit):
    # upper root: the lower one lies at atomic size and has no meaning
    length = K / (M * misfit * b_x)
    return brentq(lambda h: h - length * (np.log(h / b) + 1), length, 1e4)


def hooke(shear):
    lam = 2 * shear * nu / (1 - 2 * nu)
    return lam * np.ones((3, 3)) + 2 * shear * np.eye(3)


def relaxed_stack(h, s, fx, fy, mu_film=mu, mu_sub=mu):
    """Minimise the 3D Hooke energy of two layers with common in-plane strain."""
    pick_film = np.array([[1, 0, 0, 0], [0, 1, 0, 0], [0, 0, 1, 0]], float)
    pick_sub = np.array([[1, 0, 0, 0], [0, 1, 0, 0], [0, 0, 0, 1]], float)
    natural = np.array([fx, fy, 0.0])
    Cf, Cs = hooke(mu_film), hooke(mu_sub)
    hessian = h * pick_film.T @ Cf @ pick_film + s * pick_sub.T @ Cs @ pick_sub
    q = np.linalg.solve(hessian, h * pick_film.T @ Cf @ natural)
    film, sub = pick_film @ q - natural, pick_sub @ q
    energy = 0.5 * h * film @ Cf @ film + 0.5 * s * sub @ Cs @ sub
    return energy, film, sub


def work_gained(h, s, mu_film=mu, mu_sub=mu):
    """Energy released per dislocation length, from a misfit change in x only."""
    d = 1e-3
    up = relaxed_stack(h, s, f + d, f, mu_film, mu_sub)[0]
    down = relaxed_stack(h, s, f - d, f, mu_film, mu_sub)[0]
    return b_x * (up - down) / (2 * d)


h_b = bulk_threshold(f)
E_star = K * (np.log(h_b / b) + 1)
h_c = rule(h_b, s0)
D = h_c + s0

# Strain partition, energy, and work of the first dislocation
for h, s in [(5.0, 20.0), (33.0, 20.0), (12.0, 90.0)]:
    energy, film, sub = relaxed_stack(h, s, f, f)
    assert np.isclose(energy, M * f**2 * h_eff(h, s), rtol=1e-9)
    assert np.isclose(film[0], -f * s / (h + s), rtol=1e-9)
    assert np.isclose(sub[0], f * h / (h + s), rtol=1e-9)
    film_force = (hooke(mu) @ film)[0] * h
    sub_force = (hooke(mu) @ sub)[0] * s
    gain = work_gained(h, s)
    assert np.isclose(gain, M * f * b_x * h_eff(h, s), rtol=1e-8)
    assert np.isclose(-film_force * b_x, gain, rtol=1e-8)
    assert np.isclose(sub_force * b_x, gain, rtol=1e-8)

# Thresholds found from the minimised energies, against the reciprocal rule
h_bulk_num = brentq(lambda h: work_gained(h, 1e7) - E_star, 1.0, 100.0)
assert np.isclose(h_bulk_num, h_b, rtol=1e-5)  # finite s leaves about 1e-6
table = []
for s in (15.0, 20.0, 40.0, 100.0):
    found = brentq(lambda h: work_gained(h, s) - E_star, 1.0, 1e4)
    assert np.isclose(found, rule(h_b, s), rtol=1e-6)
    table.append((s, found))
s_thin = 10.0
assert s_thin < h_b
thin_gain = max(work_gained(h, s_thin) for h in np.logspace(-1, 6, 150))
assert thin_gain < E_star

# A logarithmic line energy that depends only on h_eff leaves the rule intact
def log_balance(h):
    gain = work_gained(h, s0)
    return gain - K * (np.log(gain / (M * f * b_x) / b) + 1)


assert np.isclose(brentq(log_balance, h_b, 1e4), h_c, rtol=1e-6)

# Edge dislocation: equilibrium of the field and energy per logarithm
x, y, v = sp.symbols('x y v', real=True)
r2 = x**2 + y**2
ux = (sp.atan2(y, x) + x * y / (2 * (1 - v) * r2)) / (2 * sp.pi)
uy = -((1 - 2 * v) * sp.log(r2) + (x**2 - y**2) / r2) / (8 * sp.pi * (1 - v))
exx, eyy = sp.diff(ux, x), sp.diff(uy, y)
exy = (sp.diff(ux, y) + sp.diff(uy, x)) / 2
lame = 2 * v / (1 - 2 * v)
sxx = lame * (exx + eyy) + 2 * exx
syy = lame * (exx + eyy) + 2 * eyy
assert sp.simplify(sp.diff(sxx, x) + sp.diff(2 * exy, y)) == 0
assert sp.simplify(sp.diff(2 * exy, x) + sp.diff(syy, y)) == 0
density = sp.lambdify((x, y, v), (sxx * exx + syy * eyy + 4 * exy**2) / 2)
angles = 2 * np.pi * (np.arange(400) + 0.5) / 400
edge_unit = 2 * np.pi * np.mean(density(np.cos(angles), np.sin(angles), nu))
assert np.isclose(edge_unit, 1 / (4 * np.pi * (1 - nu)), rtol=1e-9)
# Screw energy per logarithm: integrate its shear energy density over angle
screw_unit = 2 * np.pi * 0.5 * (1 / (2 * np.pi))**2
K_sum = mu * b**2 * (screw_unit * np.cos(beta)**2 + edge_unit * np.sin(beta)**2)
assert np.isclose(K_sum, K, rtol=1e-9)

# Screw dislocation between two free surfaces: explicit image sum
def outer_length(h, s):
    return (h + s) / np.pi * np.sin(np.pi * h / (h + s))


core = 1e-3
nodes, weights = np.polynomial.legendre.leggauss(60)
log_range = np.log(h_c / core)
z = core * np.exp(0.5 * log_range * (nodes + 1))
shifts = 2 * D * np.arange(-20000, 20001)
stress = np.array([np.sum(1 / (p - shifts) - 1 / (p - 2 * h_c - shifts))
                   for p in z])
image_log = 0.5 * log_range * np.sum(weights * z * stress)
closed_log = np.log(2 * outer_length(h_c, s0) / core)
assert abs(image_log - closed_log) < 2e-4  # finite core and finite sum

# Free bending: least squares over thin sublayers
def bent_length(h, s):
    return h_eff(h, s) * (1 - 3 * h_eff(h, s) / (h + s))


def bent_numeric(h, s, n=2000):
    mid = (np.arange(n) + 0.5) / n
    height = np.concatenate([-s + s * mid, h * mid])
    root_weight = np.sqrt(np.concatenate([np.full(n, s / n), np.full(n, h / n)]))
    target = np.concatenate([np.zeros(n), np.ones(n)])
    design = np.column_stack([np.ones(2 * n), height])
    fit = np.linalg.lstsq(design * root_weight[:, None],
                          target * root_weight, rcond=None)[0]
    return np.sum((root_weight * (design @ fit - target))**2), fit[1]


for h in (8.0, h_c, 150.0):
    length, slope = bent_numeric(h, s0)
    assert np.isclose(length, bent_length(h, s0), rtol=1e-5)
    assert np.isclose(slope, 6 * h * s0 / (h + s0)**3, rtol=1e-5)
scan = np.array([bent_length(h, s0) for h in np.linspace(0.1, 500, 5000)])
assert np.all(np.diff(scan) > -1e-10)
h_bent = brentq(lambda h: bent_length(h, s0) - h_b, 1.0, 1e5)
bend_radius = (h_c + s0)**3 / (6 * f * h_c * s0)

# Screw image length put into the whole line energy: an illustration, not an
# estimate for the 60-degree dislocation. On a flat, frictionless support the
# surface-normal part of b has an image of the same sign, and with the image
# fields of all parts of b there is no threshold at s = 20 nm.
h_image = brentq(lambda h: M * f * b_x * h_eff(h, s0)
                 - K * (np.log(outer_length(h, s0) / b) + 1), h_b, 1e5)
E_image = K * (np.log(outer_length(h_image, s0) / b) + 1)

# Film softer than the substrate, with the bulk threshold and line energy kept
# fixed: here the film keeps its modulus and the substrate is stiffer. Softening
# the film itself by 5% at unchanged K raises h_b to 13.3 nm and h_c to 35.9 nm.
ratio = 0.95
h_soft = rule(h_b, s0, ratio)
soft_num = brentq(lambda h: work_gained(h, s0, mu, mu / ratio) - E_star, 1, 1e4)
assert np.isclose(soft_num, h_soft, rtol=1e-6)

# Thermal misfit at growth temperature
delta_alpha, T_room, T_growth, T_anneal = 0.7e-6, 300.0, 900.0, 1200.0
f_hot = f + delta_alpha * (T_growth - T_room)
h_b_hot = bulk_threshold(f_hot)
h_hot = rule(h_b_hot, s0)

# Viscous sliding of a strip: slowest mode, fixed centre and force-free edge.
# eta_max makes the decay time of this mode equal to hold_time. About 47% of the
# strain to be shared at the strip centre is still unshared after that time, so
# free sliding needs a clearly lower viscosity or a longer time.
n = 400
step = 1 / n
main = np.full(n, 2.0)
operator = np.diag(main) - np.diag(np.ones(n - 1), 1) - np.diag(np.ones(n - 1), -1)
operator[-1, -2] = -2.0  # mirror point for zero slope at the edge
lowest = np.min(np.linalg.eigvals(operator / step**2).real)
assert np.isclose(lowest, np.pi**2 / 4, rtol=1e-4)
half_width, glass, hold_time = 5000.0, 200.0, 600.0
to_pascal = charge / 1e-27
B_pa = 2 * mu / (1 - nu) * to_pascal
eta_max = np.pi**2 * B_pa * D * glass * hold_time / (4 * half_width**2)

# Thermally activated glide: slowing between anneal and growth temperature
barrier = 2.2
slowing = np.exp(barrier * charge / boltzmann * (1 / T_growth - 1 / T_anneal))

print(f"misfit f = {f:.4f} (dimensionless)")
print(f"shear modulus mu = {mu:.0f} eV/nm^3")
print(f"Poisson ratio nu = {nu:.2f} (dimensionless)")
print(f"biaxial modulus M = {M:.1f} eV/nm^3")
print(f"Burgers length b = {b:.3f} nm")
print(f"angle of b to line = {np.degrees(beta):.0f} degrees")
print(f"in-plane edge part b_x = {b_x:.3f} nm")
print(f"line-energy prefactor K = {K:.3f} eV/nm")
print(f"length K/(M f b_x) = {K / (M * f * b_x):.4f} nm")
print(f"bulk critical thickness h_b = {h_b:.3f} nm = {10 * h_b:.2f} angstrom")
print(f"line energy at bulk threshold = {E_star:.3f} eV/nm")
print(f"substrate thickness s = {s0:.1f} nm")
print(f"1/h_b = {1 / h_b:.5f} 1/nm")
print(f"1/s = {1 / s0:.5f} 1/nm")
print(f"1/h_c = {1 / h_c:.5f} 1/nm")
print(f"thin-substrate h_c = {h_c:.2f} nm = {10 * h_c:.1f} angstrom")
print(f"ratio h_c/h_b = {h_c / h_b:.3f} (dimensionless)")
print(f"film strain magnitude at h_c = {f * s0 / D:.5f} (dimensionless)")
print(f"substrate strain magnitude at h_c = {f * h_c / D:.5f} (dimensionless)")
print(f"elastic energy at h_c = {M * f**2 * h_eff(h_c, s0):.4f} eV/nm^2")
for s, found in table:
    print(f"energy-root h_c at s = {s:.0f} nm: {found:.2f} nm")
print(f"s = {s_thin:.0f} nm: largest work in scan = {thin_gain:.3f} eV/nm")
print(f"screw image length for all of b (illustration): h_c = {h_image:.2f} nm")
print(f"screw image length for all of b (illustration): line energy = {E_image:.3f} eV/nm")
print(f"free bending: h_c = {h_bent:.1f} nm")
print(f"free bending: radius at flat h_c = {bend_radius:.0f} nm")
print(f"film/substrate stiffness ratio = {ratio:.2f} (dimensionless)")
print(f"film softer than substrate, same h_b: h_c = {h_soft:.2f} nm")
print(f"thermal expansion difference = {delta_alpha:.1e} 1/K")
print(f"reference temperature = {T_room:.0f} K")
print(f"growth temperature = {T_growth:.0f} K")
print(f"misfit at growth temperature = {f_hot:.5f} (dimensionless)")
print(f"hot bulk h_b = {h_b_hot:.3f} nm")
print(f"hot thin-substrate h_c = {h_hot:.2f} nm")
print(f"strip half-width = {half_width:.0f} nm")
print(f"glass thickness = {glass:.0f} nm")
print(f"sliding time = {hold_time:.0f} s")
print(f"glass viscosity for one decay time in that time = {eta_max:.2e} Pa s")
print(f"glide barrier = {barrier:.1f} eV")
print(f"anneal temperature = {T_anneal:.0f} K")
print(f"glide slowing, anneal to growth = {slowing:.0f} (factor)")
print("success")
```

Running it gives:

```
misfit f = 0.0080 (dimensionless)
shear modulus mu = 400 eV/nm^3
Poisson ratio nu = 0.28 (dimensionless)
biaxial modulus M = 1422.2 eV/nm^3
Burgers length b = 0.384 nm
angle of b to line = 60 degrees
in-plane edge part b_x = 0.192 nm
line-energy prefactor K = 6.063 eV/nm
length K/(M f b_x) = 2.7753 nm
bulk critical thickness h_b = 12.424 nm = 124.24 angstrom
line energy at bulk threshold = 27.141 eV/nm
substrate thickness s = 20.0 nm
1/h_b = 0.08049 1/nm
1/s = 0.05000 1/nm
1/h_c = 0.03049 1/nm
thin-substrate h_c = 32.80 nm = 328.0 angstrom
ratio h_c/h_b = 2.640 (dimensionless)
film strain magnitude at h_c = 0.00303 (dimensionless)
substrate strain magnitude at h_c = 0.00497 (dimensionless)
elastic energy at h_c = 1.1309 eV/nm^2
energy-root h_c at s = 15 nm: 72.35 nm
energy-root h_c at s = 20 nm: 32.80 nm
energy-root h_c at s = 40 nm: 18.02 nm
energy-root h_c at s = 100 nm: 14.19 nm
s = 10 nm: largest work in scan = 21.845 eV/nm
screw image length for all of b (illustration): h_c = 38.78 nm
screw image length for all of b (illustration): line energy = 28.825 eV/nm
free bending: h_c = 157.5 nm
free bending: radius at flat h_c = 4675 nm
film/substrate stiffness ratio = 0.95 (dimensionless)
film softer than substrate, same h_b: h_c = 30.31 nm
thermal expansion difference = 7.0e-07 1/K
reference temperature = 300 K
growth temperature = 900 K
misfit at growth temperature = 0.00842 (dimensionless)
hot bulk h_b = 11.630 nm
hot thin-substrate h_c = 27.79 nm
strip half-width = 5000 nm
glass thickness = 200 nm
sliding time = 600 s
glass viscosity for one decay time in that time = 1.11e+11 Pa s
glide barrier = 2.2 eV
anneal temperature = 1200 K
glide slowing, anneal to growth = 1202 (factor)
success
```
